# How many hits of a precursor screen are genuine?: test program

```python
# Result under test: the probability that a hit of a screen is genuine is
#   share = s*p / (s*p + (1-c)*(1-p)),
# p = useful share of candidates, s = sensitivity = P(hit | useful),
# c = specificity = P(rejected | useless).
# For p = 0.01, s = 0.90, c = 0.95 the share is about 15 percent.
# Independent roads: sums over all outcomes of finite libraries, and
# simulations in which single candidates are labelled and then screened.
import math
import numpy as np
from scipy.stats import binom


def genuine_share(p, s, c):
    return s * p / (s * p + (1 - c) * (1 - p))


def share_by_outcomes(p, s, c, size=12):
    """Mean of genuine hits / hits over random libraries with a hit."""
    a, b = p * s, (1 - p) * (1 - c)
    rest = p * (1 - s) + (1 - p) * c
    total = weighted = 0.0
    for g in range(size + 1):
        for f in range(size + 1 - g):
            if g + f == 0:
                continue
            ways = math.comb(size, g) * math.comb(size - g, f)
            weight = ways * a**g * b**f * rest**(size - g - f)
            total += weight
            weighted += weight * g / (g + f)
    return weighted / total


def within_noise(found, expected, trials, sigmas=5):
    """Compare a simulated proportion with its expected value."""
    noise = math.sqrt(expected * (1 - expected) / trials)
    return abs(found - expected) < sigmas * noise


p, s, c = 0.01, 0.90, 0.95
library = 10000
share = genuine_share(p, s, c)

# Conditions for a hit list that is half genuine
p_half = (1 - c) / (s + 1 - c)
c_half = 1 - s * p / (1 - p)
assert abs(share_by_outcomes(p_half, s, c) - 0.5) < 1e-10
assert abs(share_by_outcomes(p, s, c_half) - 0.5) < 1e-10

# The formula against the sum over outcomes, for every case printed
cases = {
    "base case": (p, s, c),
    "useful share 0.5 %": (0.005, s, c),
    "useful share 2 %": (0.02, s, c),
    "specificity 94 %": (p, s, 0.94),
    "specificity 96 %": (p, s, 0.96),
    "sensitivity 100 %": (p, 1.0, c),
}
for values in cases.values():
    assert abs(genuine_share(*values) - share_by_outcomes(*values)) < 1e-10
assert 0.145 < share_by_outcomes(p, s, c) < 0.155

# Expected groups, odds and accuracy
useful = library * p
useless = library - useful
true_hits, false_hits = useful * s, useless * (1 - c)
hits = true_hits + false_hits
missed, right_rejects = useful - true_hits, useless - false_hits
reject_useful = missed / (missed + right_rejects)
accuracy = s * p + c * (1 - p)
odds_factor = s / (1 - c)
odds_before = p / (1 - p)
odds_after = odds_factor * odds_before

# Second run: independent errors, or a share t of useless candidates
# that always passes while the single-run specificity stays the same
t = 0.01
q = (1 - c - t) / (1 - t)
repeat_false = (t + (1 - t) * q**2) / (1 - c)
odds_two = odds_factor**2 * odds_before
share_two = odds_two / (1 + odds_two)
share_two_trap = true_hits * s / (true_hits * s + false_hits * repeat_false)

# Simulation of single candidates, each screened twice
rng = np.random.default_rng(12345)
number = 4_000_000
for trap, expected_two in ((0.0, share_two), (t, share_two_trap)):
    is_useful = rng.random(number) < p
    deceives = (~is_useful) & (rng.random(number) < trap)
    ordinary_pass = (1 - c - trap) / (1 - trap)
    chance = np.where(is_useful, s, np.where(deceives, 1.0, ordinary_pass))
    first = rng.random(number) < chance
    second = first & (rng.random(number) < chance)
    assert within_noise(is_useful[first].mean(), share, first.sum())
    assert within_noise(is_useful[second].mean(), expected_two, second.sum())
    assert within_noise(is_useful[~first].mean(), reject_useful,
                        (~first).sum())
    assert within_noise((first == is_useful).mean(), accuracy, number)
    if trap > 0:
        false_first = first & ~is_useful
        assert within_noise(second[false_first].mean(), repeat_false,
                            false_first.sum())

# Scatter when the library holds exactly the expected number of useful ones
n_useful, n_useless = round(useful), round(useless)
g = np.arange(n_useful + 1)[:, None]
f = np.arange(n_useless + 1)[None, :]
weight = binom.pmf(g, n_useful, s) * binom.pmf(f, n_useless, 1 - c)
ratio = g / np.maximum(g + f, 1)
mean_fixed = float((weight * ratio).sum())
sd_fixed = math.sqrt(float((weight * (ratio - mean_fixed)**2).sum()))
var_true = useful * s * (1 - s)
var_false = useless * c * (1 - c)
sd_fixed_formula = math.sqrt(false_hits**2 * var_true
                             + true_hits**2 * var_false) / hits**2
# The formula is a first-order expansion; corrections are below 2 percent
assert abs(sd_fixed_formula / sd_fixed - 1) < 0.02
assert abs(mean_fixed - share) < 0.001

# Scatter when the candidates themselves are a random draw
sd_random = math.sqrt(share * (1 - share) / hits)
drawn_useful = rng.binomial(library, p, size=200000)
drawn_true = rng.binomial(drawn_useful, s)
drawn_false = rng.binomial(library - drawn_useful, 1 - c)
drawn_share = drawn_true / (drawn_true + drawn_false)
# Sampling noise and the varying hit number change the scatter by
# less than 2 percent
assert abs(drawn_share.std() / sd_random - 1) < 0.02
assert abs(drawn_share.mean() - share) < 0.0002

print(f"library size: {library} candidates")
print(f"useful share before screening: {100*p:.1f} %")
print(f"sensitivity: {100*s:.1f} %")
print(f"specificity: {100*c:.1f} %")
print(f"useful candidates: {useful:.0f}")
print(f"useless candidates: {useless:.0f}")
print(f"expected genuine hits: {true_hits:.0f}")
print(f"expected missed useful candidates: {missed:.0f}")
print(f"expected false hits: {false_hits:.0f}")
print(f"expected right rejections: {right_rejects:.0f}")
print(f"expected hits in all: {hits:.0f}")
print(f"probability of a genuine hit, joint: {s*p:.4f}")
print(f"probability of a false hit, joint: {(1-c)*(1-p):.4f}")
print(f"probability of any hit: {s*p + (1-c)*(1-p):.4f}")
print(f"genuine share of hits, formula: {100*share:.2f} %")
print(f"genuine share, sum over outcomes: "
      f"{100*share_by_outcomes(p, s, c):.2f} %")
print(f"hits to test per genuine one: {1/share:.2f}")
print(f"enrichment over the unscreened library: {share/p:.2f} times")
print(f"useful share among rejects: {100*reject_useful:.3f} %")
print(f"odds before screening: {odds_before:.5f}")
print(f"factor on the odds: {odds_factor:.2f}")
print(f"odds after screening: {odds_after:.4f}")
print(f"overall accuracy of the screen: {100*accuracy:.2f} %")
print(f"accuracy of rejecting everything: {100*(1-p):.2f} %")
print(f"useful share needed for half genuine: {100*p_half:.2f} %")
print(f"specificity needed for half genuine: {100*c_half:.2f} %")
for label, values in cases.items():
    if label != "base case":
        print(f"genuine share with {label}: {100*genuine_share(*values):.2f} %")
print(f"scatter, fixed number of useful: {100*sd_fixed:.2f} % points")
print(f"mean share, fixed number of useful: {100*mean_fixed:.2f} %")
print(f"scatter, randomly drawn library: {100*sd_random:.2f} % points")
print(f"second run, independent errors, odds: {odds_two:.3f}")
print(f"second run, independent errors, share: {100*share_two:.1f} %")
print(f"useless candidates that always pass, t: {100*t:.1f} %")
print(f"pass rate of the other useless ones, q: {100*q:.2f} %")
print(f"chance that a false hit repeats: {100*repeat_false:.1f} %")
print(f"second run, repeatable errors, share: {100*share_two_trap:.1f} %")
print("no test failed")
```

Printed output:

```
library size: 10000 candidates
useful share before screening: 1.0 %
sensitivity: 90.0 %
specificity: 95.0 %
useful candidates: 100
useless candidates: 9900
expected genuine hits: 90
expected missed useful candidates: 10
expected false hits: 495
expected right rejections: 9405
expected hits in all: 585
probability of a genuine hit, joint: 0.0090
probability of a false hit, joint: 0.0495
probability of any hit: 0.0585
genuine share of hits, formula: 15.38 %
genuine share, sum over outcomes: 15.38 %
hits to test per genuine one: 6.50
enrichment over the unscreened library: 15.38 times
useful share among rejects: 0.106 %
odds before screening: 0.01010
factor on the odds: 18.00
odds after screening: 0.1818
overall accuracy of the screen: 94.95 %
accuracy of rejecting everything: 99.00 %
useful share needed for half genuine: 5.26 %
specificity needed for half genuine: 99.09 %
genuine share with useful share 0.5 %: 8.29 %
genuine share with useful share 2 %: 26.87 %
genuine share with specificity 94 %: 13.16 %
genuine share with specificity 96 %: 18.52 %
genuine share with sensitivity 100 %: 16.81 %
scatter, fixed number of useful: 0.72 % points
mean share, fixed number of useful: 15.40 %
scatter, randomly drawn library: 1.49 % points
second run, independent errors, odds: 3.273
second run, independent errors, share: 76.6 %
useless candidates that always pass, t: 1.0 %
pass rate of the other useless ones, q: 4.04 %
chance that a false hit repeats: 23.2 %
second run, repeatable errors, share: 41.3 %
no test failed
```
